# Charge conjugation and the muon forward-backward asymmetry in QED

An electron and a positron of equal energy collide head-on and annihilate into a muon pair. The two beam directions are distinguishable, since negative charge arrives from one side and positive charge from the other, so the $\mu^-$ could prefer the direction of the $e^-$. The measure is $A_{FB}=(\sigma_F-\sigma_B)/(\sigma_F+\sigma_B)$, where forward means $\mathbf p_3\cdot\mathbf p_1>0$ in the centre-of-mass frame. In QED at lowest order $A_{FB}$ is zero, and in events with a radiated photon it can be tens of percent.

The model is $e^-(p_1)e^+(p_2)\to\mu^-(p_3)\mu^+(p_4)$, with or without a photon $k$, in pure QED with unpolarized beams and final spins summed. Units are $\hbar=c=1$, $e^2=4\pi\alpha$, metric $(+---)$, masses $m$ (electron) and $M$ (muon), $s=(p_1+p_2)^2$, $s'=(p_3+p_4)^2$, and $p_ik$ means $p_i\cdot k$.

## The exchange rule

Take $C=i\gamma^2\gamma^0$ in the Dirac representation, where $\gamma^0,\gamma^2,\gamma_5$ are symmetric and $\gamma^1,\gamma^3$ antisymmetric. $C$ anticommutes with $\gamma^0,\gamma^2$ and commutes with $\gamma^1,\gamma^3,\gamma_5$, so $C\gamma^{\mu T}C^{-1}=-\gamma^\mu$, and $C^T=i\gamma^0\gamma^2=-C$. With $v=C\bar u^T$, and because a number equals its transpose,
$$\bar u_3\Gamma v_4=\bar u_3\Gamma C\bar u_4^T=\bar u_4C^T\Gamma^T\bar u_3^T=-\bar u_4\,(C\Gamma^TC^{-1})\,v_3 .$$
Labels 3 and 4 include the spins. For the incoming pair, $\bar v=-u^TC^{-1}$ gives $\bar v_2\Gamma u_1=-u_2^TC^{-1}\Gamma u_1=u_1^T\Gamma^TC^{-1}u_2=-\bar v_1(C\Gamma^TC^{-1})u_2$, the same rule.

The map $\Gamma\to C\Gamma^TC^{-1}$ reverses the order of factors, gives $-1$ per vector vertex, and turns $\not q+M$ into $-\not q+M$. With the arrow running the other way, that is the propagator of the reversed photon ordering with 3 and 4 exchanged. A line $L_n$ with $n$ vector vertices, summed over orderings, therefore obeys
$$L_n(3,4)=(-1)^{n+1}L_n(4,3).$$
The pair state is $|\psi\rangle=\sum L_n(3,4)\,b_3^\dagger d_4^\dagger|0\rangle$. Charge conjugation sends $b_3^\dagger d_4^\dagger$ to $d_3^\dagger b_4^\dagger=-b_4^\dagger d_3^\dagger$, and relabelling gives $-\sum L_n(4,3)\,b_3^\dagger d_4^\dagger|0\rangle=(-1)^n|\psi\rangle$. The pair has $C=(-1)^n$.

## One photon

The Born amplitude is $M_0=e^2E_1\cdot J_1/s$ up to a phase, with $E_1^\mu=\bar v_2\gamma^\mu u_1$ and $J_1^\mu=\bar u_3\gamma^\mu v_4$. The rule makes the muon spin sum of $|M_0|^2$ unchanged by $p_3\leftrightarrow p_4$. The muons are back to back, so this exchange is $c\to-c$ with $c=\cos\theta$, and $A_{FB}=0$ for any masses. The beam spins were not touched, so the zero holds for polarized beams too.

Explicitly, $\mathrm{Tr}[(\not p_2-m)\gamma^\mu(\not p_1+m)\gamma^\nu]=4[p_1^\mu p_2^\nu+p_2^\mu p_1^\nu-g^{\mu\nu}s/2]$, because $p_1p_2+m^2=s/2$, and likewise for the muons. The contraction is
$$16\left[2(p_1p_3)(p_2p_4)+2(p_1p_4)(p_2p_3)-s\,p_1p_2-s\,p_3p_4+s^2\right],$$
whose last three terms sum to $s(m^2+M^2)$. With velocities $\beta_e,\beta$, $p_1p_3=p_2p_4=\tfrac s4(1-\beta_e\beta c)$ and $p_1p_4=p_2p_3=\tfrac s4(1+\beta_e\beta c)$, so the first two terms give $\tfrac{s^2}4(1+\beta_e^2\beta^2c^2)$. Multiplying by $e^4/4s^2$,
$$\langle|M_0|^2\rangle=e^4\left[1+\beta_e^2\beta^2c^2+\frac{4(m^2+M^2)}s\right].$$
The flux $2s\beta_e$ and phase space $\beta\,d\Omega/32\pi^2$ give, for $m\ll\sqrt s$, $\sigma_0=(4\pi\alpha^2/3s)\,\beta(3-\beta^2)/2$. At $\sqrt s=2$ GeV, with $\alpha=0.007297353$, $\beta=0.994402$ and $(\hbar c)^2=3.893794\times10^8$ pb GeV², this is $21713.6\times0.999953=21712.6$ pb $=2.1713\times10^{-36}$ m². Integrating explicit spinor amplitudes gives 10856.30 pb in each hemisphere.

The argument needs a muon vertex of definite $C$; a mixture of vector and axial vertices escapes it. For an axial one $C(\gamma^\mu\gamma_5)^TC^{-1}=\gamma_5(-\gamma^\mu)=+\gamma^\mu\gamma_5$, so it makes a pair with $C=+1$, which can interfere with the vector term. With unpolarized beams the electron vertex must be mixed as well, because a pure vector electron line makes the rate even under $p_1\leftrightarrow p_2$, which is again $c\to-c$. Replacing both vertices by $\gamma^\mu(1+0.3\gamma_5)$ gives $A_{FB}=0.225$. $Z$ exchange has such couplings and is omitted; its amplitude relative to the photon's is of order $G_Fs/e^2=5\times10^{-4}$ here.

## One real photon

The tree amplitude is $M_I+M_F$, with $M_I=e^3E_2\cdot J_1/s'$, $M_F=e^3E_1\cdot J_2/s$ and
$$J_2^\mu=\bar u_3\left[\frac{\not\epsilon(\not p_3+\not k+M)\gamma^\mu}{2p_3k}+\frac{\gamma^\mu(-\not p_4-\not k+M)\not\epsilon}{2p_4k}\right]v_4,$$
$$E_2^\mu=\bar v_2\left[\frac{\not\epsilon(-\not p_2+\not k+m)\gamma^\mu}{-2p_2k}+\frac{\gamma^\mu(\not p_1-\not k+m)\not\epsilon}{-2p_1k}\right]u_1 .$$
Each of the four diagrams has three vertices, one fermion propagator and one photon propagator, and $e^-$ and $\mu^-$ have equal charge, so no relative sign appears. Anticommuting and using the Dirac equation, $\bar u_3\not\epsilon(\not p_3+M)=2p_3\epsilon\,\bar u_3$ and $(-\not p_4+M)\not\epsilon v_4=-2p_4\epsilon\,v_4$. For $\epsilon\to k$, with $\not k\not k=0$, this gives $J_2=J_1-J_1=0$, and in the same way $E_2=0$. $M_I$ and $M_F$ are separately gauge invariant, so the split has a meaning.

In $M_I$ the muons come from one vertex and have $C=-1$. In $M_F$ they come from two and have $C=+1$; with the real photon the total is $-1$, that of the virtual photon. Under $p_3\leftrightarrow p_4$, $M_I\to M_I$ and $M_F\to-M_F$ with spin labels transposed. After the spin sum $II=\langle|M_I|^2\rangle$ and $FF=\langle|M_F|^2\rangle$ are even and $IF=2\,\mathrm{Re}\langle M_IM_F^*\rangle$ is odd.

With a photon present the muons are not back to back, so this exchange does not turn forward into backward. The electron line supplies that step. Under $p_1\leftrightarrow p_2$, $E_1$ is even and $E_2$ odd, so $II$ and $FF$ are again even and $IF$ odd, now with the beam spins averaged. Integrating over the orientation of the final state is the same as integrating over the beam direction at fixed final state, and reversing the beam flips the sign of $\mathbf p_3\cdot\mathbf p_1$. For cuts symmetric under beam reversal,
$$\sigma_F-\sigma_B=\frac1{2s\beta_e}\int d\Phi_3\,\mathrm{sgn}(\mathbf p_3\cdot\mathbf p_1)\,IF,\qquad \sigma_F+\sigma_B=\frac1{2s\beta_e}\int d\Phi_3\,(II+FF).$$
States of opposite $C$ are orthogonal, so their interference drops out of the total rate and moves events from one hemisphere to the other. A cut that favours one beam direction spoils the cancellation, and $II$ and $FF$ can then contribute to $\sigma_F-\sigma_B$.

## The solvable case: massless fermions

Define
$$a=\frac{p_1}{p_1k}-\frac{p_2}{p_2k},\qquad b=\frac{p_3}{p_3k}-\frac{p_4}{p_4k},\qquad a\cdot k=b\cdot k=0 .$$
For a soft photon, dropping $\not k$ in the numerators gives $J_2\to(\epsilon\cdot b)J_1$, $E_2\to-(\epsilon\cdot a)E_1$ and $s'\to s$. For vectors orthogonal to $k$ the polarization sum is $-g^{\mu\nu}$, so $(II,FF,IF)\to e^2\langle|M_0|^2\rangle(-a^2,-b^2,2a\cdot b)$ for any masses.

For massless fermions the factorization holds for any $k$. Take all momenta outgoing, $\not p=|p\rangle[p|+|p]\langle p|$, $\langle ij\rangle[ji]=2p_ip_j$, and the Fierz identity $\gamma_\mu\langle r|\gamma^\mu|k]=2(|k]\langle r|+|r\rangle[k|)$. A positive-helicity photon has $\epsilon^\mu=\langle r|\gamma^\mu|k]/\sqrt2\langle rk\rangle$ with a free null vector $r$. Let the line $\langle A|\cdots|B]$ radiate and $\langle C|\gamma_\mu|D]$ be the other line. The choice $r=p_A$ gives $\langle A|\not\epsilon\propto\langle AA\rangle=0$, which removes one diagram. In the other, $\not\epsilon|B]=\sqrt2|A\rangle[kB]/\langle Ak\rangle$ and the propagator is $-(\not p_B+\not k)/\langle Bk\rangle[kB]$. The Fierz identity turns the contraction into $-2\langle AC\rangle[D|\not p_B+\not k|A\rangle$. Momentum conservation, with $\not p_A|A\rangle=0$ and $[D|\not p_D=0$, gives $[D|\not p_B+\not k|A\rangle=-[DC]\langle CA\rangle$. Dividing by the photon virtuality $\langle CD\rangle[DC]$,
$$\frac{2\sqrt2\,\langle AC\rangle\langle CA\rangle}{\langle Ak\rangle\langle Bk\rangle\langle CD\rangle}=-\frac{2\langle AC\rangle^2}{\langle AB\rangle\langle CD\rangle}\;\epsilon\cdot\left(\frac{p_A}{p_Ak}-\frac{p_B}{p_Bk}\right).$$
The last step uses $\epsilon p/pk=-\sqrt2\langle rp\rangle/\langle rk\rangle\langle pk\rangle$, which vanishes for $p=p_A$. Radiation from the other line follows from $A\leftrightarrow C$, $B\leftrightarrow D$, which leaves the prefactor unchanged. For $A=2$, $C=3$ the brackets are $-a$ and $b$, since $p/pk$ is unchanged by $p\to-p$. For the opposite chirality, $[2|\gamma^\mu\not q\not\epsilon|1\rangle=\langle1|\not\epsilon\not q\gamma^\mu|2]$ has the form above with $A=1$ but the propagator momentum reversed; the two signs cancel and $-a$ results again, and likewise $b$. The four chirality choices give squared prefactors $4t^2/ss'$ and so on, with $t=-2p_1p_3$, $t'=-2p_2p_4$, $u=-2p_1p_4$, $u'=-2p_2p_3$. Negative helicity exchanges angle and square brackets and gives the same set. Averaging over four initial spins,
$$(II,FF,IF)=e^6\,\frac{t^2+t'^2+u^2+u'^2}{ss'}\,(-a^2,\,-b^2,\,2a\cdot b).$$
The prefactor is even under both exchanges, and $a\cdot b$ is odd under each. The total is proportional to $-(b-a)^2$, the square of the change in charge current. For a soft photon, whose recoil can be neglected, if $\mu^-$ continues along $e^-$ and $\mu^+$ along $e^+$, then $b=a$ and the radiation cancels; for reversed charge flow $b=-a$ and the amplitudes add.

Take $\omega=0.3$ GeV, a photon whose direction has cosine $0.3$ with the $e^-$ beam in the centre-of-mass frame, and a $\mu^-$ whose direction has cosine $0.2$ with the photon in the pair rest frame, at azimuth $0.5$ rad from the $e^-$ beam about the photon axis. This $\mu^-$ has $\cos\theta=0.8442$, and $s'=2.8$, $t=-0.2555$, $t'=-0.1955$, $u=-3.3245$, $u'=-3.0245$ and $p_{1,2,3,4}k=0.21,\,0.39,\,0.24,\,0.36$, all in GeV². Then $-a^2=s/(p_1k\,p_2k)=4/0.0819=48.84$, $-b^2=2.8/0.0864=32.41$, and
$$2a\cdot b=\frac{-t}{p_1k\,p_3k}+\frac{u}{p_1k\,p_4k}+\frac{u'}{p_2k\,p_3k}+\frac{-t'}{p_2k\,p_4k}=5.07-43.98-32.31+1.39=-69.83,$$
in GeV⁻². The prefactor is $7.711\times10^{-4}\times20.30/11.2=1.398\times10^{-3}$, so $II=0.0683$, $FF=0.0453$, $IF=-0.0976$ GeV⁻². The local asymmetry under exchange of the muon charges is $IF/(II+FF)=-69.83/81.25=-0.859$. With physical masses, at the same $\omega$ and the same three angles, it is $-0.858$.

## Soft photons in all directions

The photon phase space is $d^3k/[(2\pi)^32\omega]=\omega^2d\Omega\,(d\omega/\omega)/16\pi^3$. It is invariant, and a boost rescales $\omega$ by a factor depending on direction, which leaves $d\omega/\omega$ unchanged. For an integrand of degree $-2$ in $k$ the integral $\int\omega^2d\Omega$ is therefore invariant. In the rest frame of particle $i$, with $j$ at velocity $\tanh\chi$ and $\cosh\chi_{ij}=p_ip_j/m_im_j$,
$$\int d\Omega\,\frac{\omega^2p_ip_j}{p_ik\,p_jk}=2\pi\int_{-1}^1\frac{dx}{1-x\tanh\chi}=4\pi\chi\coth\chi .$$
The four terms of $2a\cdot b$, with $\chi_{24}=\chi_{13}$ and $\chi_{23}=\chi_{14}$, give $e^2\cdot16\pi/16\pi^3=4\alpha/\pi$ times a difference:
$$\frac{d\sigma_{IF}}{d\sigma_0}=R(c)\frac{d\omega}\omega,\qquad R=\frac{4\alpha}\pi\left(\chi_{13}\coth\chi_{13}-\chi_{14}\coth\chi_{14}\right).$$
For $c>0$, $\chi_{13}<\chi_{14}$, and $\chi\coth\chi$ increases, so $R<0$. As $\beta\to0$ the two rapidities coincide and $R$ vanishes. For large $\chi$, $\chi\coth\chi\to\ln(2p_ip_j/m_im_j)$, the masses cancel in the difference, and $R\to(4\alpha/\pi)\ln\frac{1-c}{1+c}=(8\alpha/\pi)\ln\tan(\theta/2)$. The even term $-a^2$ contains $\chi_{12}\coth\chi_{12}\to\ln(s/m^2)$ with no partner to cancel the mass. At $c=0.5$ the massless value is $0.018583\times(-0.5493)=-0.010208$, against $-0.010138$ with masses.

The hemisphere difference weights $R$ with $1+c^2$. The integrals over $0<c<1$ are $\int\ln(1-c)=-1$, $\int\ln(1+c)=2\ln2-1$, $\int c^2\ln(1-c)=-\tfrac13(1+\tfrac12+\tfrac13)=-\tfrac{11}{18}$ and $\int c^2\ln(1+c)=\tfrac23\ln2-\tfrac5{18}$, the last two by parts. They combine to $-\tfrac83\ln2-\tfrac13$. Doubling for the backward hemisphere and dividing by $\int_{-1}^1(1+c^2)dc=\tfrac83$ gives $-(2\ln2+\tfrac14)$, so
$$\frac{\sigma_F-\sigma_B}{\sigma_0}=-\frac\alpha\pi(8\ln2+1)\ln\frac{\omega_2}{\omega_1}$$
for soft photons between $\omega_1$ and $\omega_2$. The coefficient is $-0.015203$; with masses at 2 GeV it is $-0.014774$, and the massless value exceeds the massive one in magnitude by 2.9% of the latter.

## The box

The logarithm diverges as $\omega_1\to0$, so radiation alone gives the asymmetry at this order when the photon is observed, and cannot be the whole answer when it is not. At order $\alpha^3$ the rate also holds $M_0$ times one-loop amplitudes. A vertex correction puts $n=3$ on one line and has the sign of $n=1$, and vacuum polarization multiplies $M_0$ by a function of $s$; both are even. Annihilation through two photons has $n=2$ on the muon line, makes pairs with $C=+1$, and its interference with $M_0$ is odd at each loop momentum $\ell$.

Let the electron line emit a soft $\ell$ and the muon line absorb it. The lines give $-a^\nu$ and, with $k\to-\ell$ in $J_2$, $-b_\nu$. The four terms of $a\cdot b$ are the two soft regions of each of the two box diagrams. The extra Feynman factors are $-e^2$ (two vertices), $-i$ (photon) and $i^2$ (two propagators), so
$$\frac{\delta M}{M_0}=-ie^2\int\frac{d^4\ell}{(2\pi)^4}\,\frac{a\cdot b}{\ell^2+i\varepsilon}.$$
All four fermion denominators are $\ell^2-2p_i\ell+i\varepsilon\approx-2p_i\ell+i\varepsilon$ in the soft region, with poles at $\ell^0=\mathbf v_i\cdot\boldsymbol\ell+i\varepsilon$ above the axis. Closing below, clockwise, encloses the photon pole $\ell^0=\omega-i\varepsilon$ with residue $1/2\omega$, so $\int d\ell^0/2\pi\to-i/2\omega$ and
$$2\,\mathrm{Re}\frac{\delta M}{M_0}=-e^2\int\frac{d^3\ell}{(2\pi)^32\omega}\,2a\cdot b ,$$
the negative of the real interference. With a common lower cut $\lambda$, real photons up to a veto energy $\Delta E$ give $R\ln(\Delta E/\lambda)$, and the box, whose soft form fails near the beam energy $E$, gives $-R\ln(E/\lambda)$. The sum is $-R\ln(E/\Delta E)$, finite and positive for a forward $\mu^-$: backward events radiate more and more of them are vetoed. For $\Delta E=0.01$ GeV and $E=1$ GeV the logarithmic term of $(\sigma_F-\sigma_B)/\sigma_0$ is $0.014774\times4.6052=+0.068$. The non-logarithmic part of the box and the even corrections to the denominator are not computed here, so this is the leading logarithm and not a prediction of the full asymmetry.

## An observed photon

Require $0.1<\omega<0.5$ GeV and $|\cos\theta_\gamma|<0.8$, a symmetric cut, with the muons unrestricted. The phase space is $d\Phi_3=d^3k/[(2\pi)^32\omega]\cdot\beta^*d\Omega^*/32\pi^2$, with starred quantities in the pair frame, and the massive tree amplitudes are integrated numerically.

The $II$ part has a closed form that fixes the normalization. Put $q=p_3+p_4$ and $x=2\omega/\sqrt s$. In the pair frame, for massless muons, $t^2+u^2=2(p_1q)^2(1+c^{*2})$ averages to $\tfrac83(p_1q)^2$. With $2p_{1,2}q=s[1-x(1\mp\cos\theta_\gamma)/2]$ the four squares average to $\tfrac23s^2N$, where $N=2-2x+x^2-\tfrac12x^2\sin^2\theta_\gamma$. Also $-a^2=16/(sx^2\sin^2\theta_\gamma)$, so $II$ averages to $32e^6N/(3s'x^2\sin^2\theta_\gamma)$. The flux $1/2s$, photon measure $\tfrac s4x\,dx\,d\cos\theta_\gamma/8\pi^2$ and pair phase space $1/8\pi$ turn this into $e^6N/(48\pi^3s'x\sin^2\theta_\gamma)$, and with $\sigma_0(s')=e^4/12\pi s'$,
$$\frac{d\sigma_{II}}{dx\,d\cos\theta_\gamma}=\frac{\alpha}{\pi x}\,\frac{N}{\sin^2\theta_\gamma}\,\sigma_0(s').$$
The integrated muon tensor is conserved and hence proportional to $q^\mu q^\nu-q^2g^{\mu\nu}$ for any $M$, so the muon mass enters through $\sigma_0(s')$. This formula and the quadrature both give $\sigma_{II}=369.92$ pb.

The final-state part is $\sigma_{FF}=452.45$ pb, and the tagged cross section is $369.92+452.45=822.4$ pb $=8.224\times10^{-38}$ m². The contribution of $IF$ to this sum, and those of $II$ and $FF$ to $\sigma_F-\sigma_B$, come out at $10^{-14}$ pb, which is rounding error. The interference gives $\sigma_F-\sigma_B=-370.3$ pb, and a coarser grid gives $-370.2$ pb. Hence $\sigma_F=226.0$ pb, $\sigma_B=596.3$ pb and
$$A_{FB}=-370.3/822.4=-0.450 .$$
Numerator and denominator are both of order $\alpha^3$, so $\alpha$ cancels and the tagged asymmetry is not suppressed, whereas the soft results above are normalized to $\sigma_0$ and carry a factor $\alpha/\pi$. The sign agrees with the soft law. Nothing derived here relates the 370.3 pb to the nearly equal $\sigma_{II}$. The value is a tree-level QED result. It omits loop corrections, further photons, $Z$ exchange and vacuum polarization; the last multiplies $M_I$ by a function of $s'$ and $M_F$ by a function of $s$, which changes the size of $A_{FB}$ and keeps the parities. The numbers used are listed in the numerical output below.

## Computed values

```
alpha = 0.007297353, m_e = 5.109990e-04 GeV, m_mu = 0.1056584 GeV
sqrt(s) = 2.0 GeV, s = 4.0 GeV^2, beta_mu = 0.994402
(hbar c)^2 = 3.893794e+08 pb GeV^2
size of neglected Z term G_F s/e^2 = 5.1e-04
Born sigma0 = 21712.6 pb = 2.1713e-36 m^2
Born forward = 10856.30 pb, backward = 10856.30 pb
Born A_FB with vertices gamma(1+0.3 gamma5) = 0.2250
point: om = 0.3 GeV, cs = 0.2, cg = 0.3, phi = 0.5 rad
massless: s' = 2.8000, t = -0.2555, t' = -0.1955 GeV^2
massless: u = -3.3245, u' = -3.0245 GeV^2
massless: p1k, p2k, p3k, p4k = 0.2100, 0.3900, 0.2400, 0.3600 GeV^2
massless: cos(theta mu-) = 0.8442, E mu- = 0.8200 GeV
massless: -a^2, -b^2, 2ab = 48.840, 32.407, -69.828 GeV^-2
massless: II, FF, IF = 0.06827, 0.04530, -0.09761 GeV^-2
massless: local asymmetry IF/(II+FF) = -0.8594
massive: II, FF, IF = 0.06843, 0.04460, -0.09696 GeV^-2
massive: local asymmetry IF/(II+FF) = -0.8578
soft factor per e-fold at cos=0.5: massive -0.010138, massless -0.010208
soft (F-B)/sigma0 per e-fold: massive -0.014774, massless -0.015203
veto DeltaE = 0.01 GeV: ln(E/DeltaE) = 4.6052, leading-log A_FB = +0.0680
tagged photon: 0.1 < om < 0.5 GeV, |cos| < 0.8
sigma_II = 369.92 pb (radiator formula 369.92 pb)
sigma_FF = 452.45 pb
sigma_IF summed over F and B = -5.3e-14 pb
F-B from II = 1.8e-14 pb, from FF = 1.7e-14 pb
F-B from IF = -370.3 pb (coarse grid -370.2 pb)
sigma tagged = 822.4 pb = 8.224e-38 m^2
sigma_F = 226.0 pb, sigma_B = 596.3 pb
tagged A_FB = -0.450
```
